# Fifth-power law for the equilibrium sublimation pressure of ammonium hexafluorosilicate: test program

```python
"""
Result under test, for (NH4)2SiF6(s) -> SiF4 + 2 NH3 + 2 HF:
    Kp = 16 (P/p0)^5 / 3125   and   d ln P / d(1/T) = -dH / (5 R)
P  : total pressure of the product gases over remaining solid
p0 : standard pressure, 1 bar;  T : temperature;  R : gas constant
dH, dS, dCp : reaction enthalpy, entropy, heat-capacity change,
              all per mole of solid consumed
Gas order in every array: SiF4, NH3, HF.
Thermochemical inputs are round model parameters of rough typical size.
SI units inside the program; pressures are printed in Torr.
"""
import numpy as np
from scipy.constants import R, torr, bar
from scipy.optimize import minimize_scalar, brentq

NU = np.array([1.0, 2.0, 2.0])
H, N, F, SI = 1.008e-3, 14.007e-3, 18.998e-3, 28.085e-3   # kg/mol
MASS = np.array([SI + 4 * F, N + 3 * H, H + F])
MASS_SALT = MASS @ NU
DH, DS, T0 = 430e3, 740.0, 400.0
DCP = -30.0            # used only where the enthalpy varies with T


def gibbs(T, dcp=0.0):
    """Standard reaction Gibbs energy, J/mol."""
    return DH + dcp * (T - T0) - T * (DS + dcp * np.log(T / T0))


def ln_k(T, dcp=0.0):
    return -gibbs(T, dcp) / (R * T)


def pressure_formula(T, dcp=0.0):
    return bar * np.exp((ln_k(T, dcp) + np.log(3125 / 16)) / 5)


def vessel(T, dcp=0.0, volume=1e-3):
    """Partial pressures from the minimum of the Helmholtz energy
    of a closed vessel that starts with one mole of solid."""
    def helmholtz(log_extent):
        n = NU * np.exp(log_extent)
        gas = np.sum(n * (np.log(n * R * T / (volume * bar)) - 1))
        return np.exp(log_extent) * gibbs(T, dcp) / (R * T) + gas
    best = minimize_scalar(helmholtz, bounds=(-30, 0), method="bounded",
                           options={"xatol": 1e-11, "maxiter": 1000})
    assert best.success and -29 < best.x < -1   # solid remains
    return NU * np.exp(best.x) * R * T / volume


def slope(log_function, T, step=0.01):
    """Central difference with respect to 1/T."""
    b = 1 / T
    up, down = b * (1 + step), b * (1 - step)
    return (log_function(1 / up) - log_function(1 / down)) / (up - down)


# Equilibrium constant and total pressure from the energy minimum
temperatures = [300.0, 360.0, 380.0, 400.0, 420.0]
for T in temperatures:
    p = vessel(T)
    total = p.sum()
    assert abs(np.log(np.prod((p / bar) ** NU)) - ln_k(T)) < 1e-5
    assert abs(np.log(16 * (total / bar) ** 5 / 3125) - ln_k(T)) < 1e-5
    assert abs(total / pressure_formula(T) - 1) < 1e-5

# Slope: constant enthalpy, then an enthalpy that varies with T
for T in (360.0, 400.0, 420.0):
    for dcp in (0.0, DCP):
        measured = slope(lambda t: np.log(vessel(t, dcp).sum()), T)
        local_h = DH + dcp * (T - T0)
        assert abs(-5 * R * measured / local_h - 1) < 2e-5
slope_400 = slope(lambda t: np.log(vessel(t).sum()), T0)

# Straight-line fit to pressures with the heat-capacity change included
fit_T = np.linspace(360, 420, 13)
fit_p = [vessel(t, DCP).sum() for t in fit_T]
h_fit = -5 * R * np.polyfit(1 / fit_T, np.log(fit_p), 1)[0]
assert abs(h_fit / DH - 1) < 0.01


# Excess ammonia held at fixed pressure
def sif4_with_ammonia(T, excess):
    def balance(u):
        x = np.exp(u)
        return (u + 2 * np.log(2 * x + excess / bar)
                + 2 * np.log(2 * x) - ln_k(T))
    return bar * np.exp(brentq(balance, -60, 5, xtol=1e-13))


def divisor(excess):
    s = slope(lambda t: np.log(sif4_with_ammonia(t, excess)), T0, 1e-3)
    return -DH / (R * s)


for excess in (0.0, 0.1 * torr, torr, 10 * torr):
    x = sif4_with_ammonia(T0, excess)
    assert abs(divisor(excess) - (3 + 4 * x / (2 * x + excess))) < 1e-4
assert abs(divisor(1e5 * torr) - 3) < 1e-3
x_ammonia = sif4_with_ammonia(T0, torr)


# Steady congruent effusion: fluxes in the ratio 1:2:2
def effusion(T):
    """Two flux ratios and the equilibrium constant fix the three
    log pressures; all three conditions are linear in them."""
    shift = 0.5 * np.log(MASS) + np.log(NU)
    matrix = np.array([[1.0, -1.0, 0.0], [1.0, 0.0, -1.0], NU])
    right = np.array([shift[0] - shift[1], shift[0] - shift[2], ln_k(T)])
    return bar * np.exp(np.linalg.solve(matrix, right))


P = vessel(T0).sum()
p_eff = effusion(T0)
weight = NU * np.sqrt(MASS)
ratio_formula = (weight.sum() / 5) / np.prod((weight / NU) ** (NU / 5))
ratio_eff = p_eff.sum() / P
assert abs(ratio_eff / ratio_formula - 1) < 1e-5
s_eff = slope(lambda t: np.log(effusion(t).sum()), T0)
assert abs(s_eff / slope_400 - 1) < 1e-5

# Temperature at which the total pressure is one Torr
T_one = DH / (DS - R * np.log(16 * (torr / bar) ** 5 / 3125))
assert abs(vessel(T_one).sum() / torr - 1) < 1e-5

# Would NH4F or NH4HF2 condense?  Rough sublimation parameters.
H_FLU, S_FLU = 145e3, 290.0
H_BIF, S_BIF = 210e3, 425.0


def saturation(T):
    _, ammonia, hf = vessel(T) / bar
    k_flu = np.exp(-(H_FLU - T * S_FLU) / (R * T))
    k_bif = np.exp(-(H_BIF - T * S_BIF) / (R * T))
    return ammonia * hf / k_flu, ammonia * hf ** 2 / k_bif


for T in temperatures:
    assert max(saturation(T)) < 1
sat_flu, sat_bif = saturation(T0)

# HF association, rough parameters for dimer and hexamer
H_DIM, S_DIM, H_HEX, S_HEX = -20e3, -90.0, -168e3, -530.0
hf = vessel(T0)[2] / bar
dimer = 2 * hf * np.exp(-(H_DIM - T0 * S_DIM) / (R * T0))
hexamer = 6 * hf ** 5 * np.exp(-(H_HEX - T0 * S_HEX) / (R * T0))
VIRIAL = -500e-6       # m3/mol, rough size
imperfection = abs(VIRIAL) * P / (R * T0)
assert max(dimer, hexamer, imperfection) < 1e-3

# Thin layer on a silicon wafer
THICK, DENSITY = 10e-9, 2000.0
WAFER_D, WAFER_T, HEAT_SI, CHAMBER = 0.300, 0.775e-3, 1.7e6, 10e-3
per_area = THICK * DENSITY / MASS_SALT
flux = p_eff[0] / np.sqrt(2 * np.pi * MASS[0] * R * T0)
time_min = per_area / flux
cooling = per_area * DH / (HEAT_SI * WAFER_T)
available = per_area * np.pi * WAFER_D ** 2 / 4
needed = vessel(T0)[0] * CHAMBER / (R * T0)
assert available < needed      # the layer vanishes before saturation

# Sensitivity of the pressure to the inputs
f_h = np.exp(5e3 / (5 * R * T0))
f_s = np.exp(10 / (5 * R))
f_t = vessel(T0 + 1).sum() / P

print(f"reaction enthalpy: {DH/1e3:.0f} kJ/mol")
print(f"reaction entropy: {DS:.0f} J/(mol K)")
print(f"example temperature: {T0:.0f} K")
print(f"Gibbs energy at 400 K: {gibbs(T0)/1e3:.1f} kJ/mol")
print(f"ln Kp at 400 K: {ln_k(T0):.3f}")
print(f"Kp at 400 K (p0 = 1 bar): {np.exp(ln_k(T0)):.3e}")
print(f"total pressure at 400 K: {P/torr:.4f} Torr = {P:.2f} Pa")
for name, value in zip(("SiF4", "NH3", "HF"), vessel(T0)):
    print(f"partial pressure {name}: {value/torr:.4f} Torr")
for T in temperatures:
    q = vessel(T).sum() / torr
    print(f"T {T:.0f} K: P {q:.3e} Torr, ln(P/Torr) {np.log(q):.3f}")
print(f"slope of ln P against 1/T: {slope_400:.1f} K")
print(f"enthalpy per mole of gas: {-R*slope_400/1e3:.2f} kJ/mol")
print(f"five times that: {-5*R*slope_400/1e3:.2f} kJ/mol")
print(f"temperature for P = 1 Torr: {T_one:.1f} K")
print("--- neglected effects and sensitivities at 400 K ---")
print(f"P factor for 5 kJ/mol less enthalpy: {f_h:.3f}")
print(f"P factor for 10 J/(mol K) more entropy: {f_s:.3f}")
print(f"P factor for 1 K more: {f_t:.3f}")
print(f"heat-capacity change assumed: {DCP:.0f} J/(mol K)")
print(f"enthalpy from 360-420 K line fit then: {h_fit/1e3:.2f} kJ/mol")
print(f"SiF4 with 1 Torr excess NH3: {x_ammonia/torr:.4f} Torr")
print(f"slope divisor with 1 Torr excess NH3: {divisor(torr):.3f}")
print(f"slope divisor, very large excess NH3: {divisor(1e5*torr):.3f}")
print(f"effusion / closed-vessel total pressure: {ratio_eff:.4f}")
print(f"NH4F enthalpy, entropy: {H_FLU/1e3:.0f} kJ/mol, "
      f"{S_FLU:.0f} J/(mol K)")
print(f"NH4HF2 enthalpy, entropy: {H_BIF/1e3:.0f} kJ/mol, "
      f"{S_BIF:.0f} J/(mol K)")
print(f"NH4F saturation ratio: {sat_flu:.1e}")
print(f"NH4HF2 saturation ratio: {sat_bif:.1e}")
print(f"HF fraction in dimers: {dimer:.1e}")
print(f"HF fraction in hexamers: {hexamer:.1e}")
print(f"gas imperfection |B|P/RT: {imperfection:.1e}")
print(f"layer: {THICK*1e9:.0f} nm, density {DENSITY/1e3:.1f} g/cm3")
print(f"salt per area: {per_area*1e5:.2f} nmol/cm2")
print(f"ideal lower bound on removal time: {time_min*1e3:.3f} ms")
print(f"wafer: {WAFER_D*1e3:.0f} mm wide, {WAFER_T*1e3:.3f} mm thick")
print(f"wafer cooling by the reaction, mean over thickness: {cooling:.3f} K")
print(f"chamber volume: {CHAMBER*1e3:.0f} L")
print(f"salt on wafer: {available*1e6:.2f} umol")
print(f"salt needed to saturate chamber: {needed*1e6:.2f} umol")
print("done: every assertion held")
```

Printed output:

```
reaction enthalpy: 430 kJ/mol
reaction entropy: 740 J/(mol K)
example temperature: 400 K
Gibbs energy at 400 K: 134.0 kJ/mol
ln Kp at 400 K: -40.291
Kp at 400 K (p0 = 1 bar): 3.175e-18
total pressure at 400 K: 0.6817 Torr = 90.89 Pa
partial pressure SiF4: 0.1363 Torr
partial pressure NH3: 0.2727 Torr
partial pressure HF: 0.2727 Torr
T 300 K: P 1.231e-04 Torr, ln(P/Torr) -9.003
T 360 K: P 3.853e-02 Torr, ln(P/Torr) -3.256
T 380 K: P 1.748e-01 Torr, ln(P/Torr) -1.744
T 400 K: P 6.817e-01 Torr, ln(P/Torr) -0.383
T 420 K: P 2.335e+00 Torr, ln(P/Torr) 0.848
slope of ln P against 1/T: -10343.4 K
enthalpy per mole of gas: 86.00 kJ/mol
five times that: 430.00 kJ/mol
temperature for P = 1 Torr: 406.0 K
--- neglected effects and sensitivities at 400 K ---
P factor for 5 kJ/mol less enthalpy: 1.351
P factor for 10 J/(mol K) more entropy: 1.272
P factor for 1 K more: 1.067
heat-capacity change assumed: -30 J/(mol K)
enthalpy from 360-420 K line fit then: 430.34 kJ/mol
SiF4 with 1 Torr excess NH3: 0.0536 Torr
slope divisor with 1 Torr excess NH3: 3.194
slope divisor, very large excess NH3: 3.000
effusion / closed-vessel total pressure: 1.0730
NH4F enthalpy, entropy: 145 kJ/mol, 290 J/(mol K)
NH4HF2 enthalpy, entropy: 210 kJ/mol, 425 J/(mol K)
NH4F saturation ratio: 8.1e-04
NH4HF2 saturation ratio: 8.0e-06
HF fraction in dimers: 5.9e-06
HF fraction in hexamers: 6.8e-23
gas imperfection |B|P/RT: 1.4e-05
layer: 10 nm, density 2.0 g/cm3
salt per area: 11.23 nmol/cm2
ideal lower bound on removal time: 0.144 ms
wafer: 300 mm wide, 0.775 mm thick
wafer cooling by the reaction, mean over thickness: 0.037 K
chamber volume: 10 L
salt on wafer: 7.94 umol
salt needed to saturate chamber: 54.65 umol
done: every assertion held
```
